# Retiming a synchronous circuit to a given clock period

## 1. Premises and conventions

**Circuit graph.** A synchronous circuit is a finite directed graph; parallel edges are allowed.

- A vertex $v$ is a block of combinational logic with fixed worst-case delay $d(v)\ge 0$.
- An edge $e$ from $u$ to $v$ is a connection carrying $w(e)$ registers in series, with $w(e)$ an integer and $w(e)\ge 0$.
- Every directed cycle contains at least one register.
- The environment is a vertex $h$, the host. It is treated like every other vertex, so paths may pass through it.

**Registers.** All registers are triggered by the same clock edge. Their setup time, their clock-to-output delay and the clock skew are set to zero.

**Paths.** A path $p$ from $u$ to $v$ is a sequence of consecutive edges; vertices may repeat. The path with no edge, from $u$ to $u$, is included. Define

$$w(p)=\sum_{e\in p}w(e),\qquad d(p)=\sum_{x\in p}d(x),$$

where the delay sum includes both end vertices and counts repeated visits. For the path with no edge, $w(p)=0$ and $d(p)=d(u)$.

**Clock period.** Let $T(v)$ be the time after a clock edge at which the output of $v$ has settled. Register outputs are ready at time zero, so

$$T(v)=d(v)+\max\bigl(0,\ \max_{e:\,u\to v,\ w(e)=0}T(u)\bigr).$$

An inner maximum over no edges is dropped. Register-free edges form no cycle, so the recursion ends. Unrolling it gives $T(v)$ as the largest delay of a register-free path ending at $v$. The circuit works at period $c$ when every $T(v)\le c$, that is, when

$$\Phi:=\max\{d(p):w(p)=0\}\le c. \tag{1}$$

"Retimed to period $c$" means that the retimed circuit satisfies (1).

## 2. Retiming

A retiming assigns an integer $r(v)$ to each vertex and changes the register counts to

$$w_r(e)=w(e)+r(v)-r(u)\qquad\text{for } e:u\to v. \tag{2}$$

Delays and connections stay as they are. Raising $r(v)$ by one adds a register to each edge entering $v$ from another vertex and removes one from each edge leaving $v$ to another vertex. A self-loop is unchanged.

A register count cannot be negative. The retiming is **legal** when $w_r(e)\ge 0$ on every edge, which by (2) reads

$$r(u)-r(v)\le w(e)\qquad\text{for every } e:u\to v. \tag{3}$$

**The function is preserved.** Let $x_v(t)$ be the output of $v$ in clock cycle $t$, with $t$ running over all integers. The original circuit obeys

$$x_v(t)=f_v\bigl(\dots,x_u(t-w(e)),\dots\bigr),$$

with one argument for each incoming edge. The functions $f_v$ do not depend on $t$, except that $f_h$ may. Adding one constant to all $r$ leaves (2) unchanged, so set $r(h)=0$.

Define $x'_v(t)=x_v(t-r(v))$. An input of $v$ in the retimed circuit is then

$$x'_u(t-w_r(e))=x_u\bigl(t-w(e)-r(v)+r(u)-r(u)\bigr)=x_u\bigl(t-r(v)-w(e)\bigr).$$

Applying $f_v$ to these inputs gives $x_v(t-r(v))=x'_v(t)$. For $v=h$ the shift is zero, so a time-dependent $f_h$ is also respected. Hence the shifted sequences solve the retimed circuit. The opposite shift takes solutions back, so the correspondence is one-to-one. The sequences at the host are identical, cycle by cycle. For a start at a finite time, the initial register contents are taken from these corresponding sequences.

## 3. Path weights under retiming

Let $p$ visit $u=v_0,v_1,\dots,v_n=v$. Summing (2) along $p$ gives

$$w_r(p)=w(p)+\sum_{i=1}^{n}\bigl[r(v_i)-r(v_{i-1})\bigr]=w(p)+r(v)-r(u). \tag{4}$$

Two consequences follow.

1. On a cycle $u=v$, so $w_r(p)=w(p)\ge 1$. A legally retimed circuit therefore satisfies the premises of Section 1.
2. All paths from $u$ to $v$ have their weights shifted by the same integer. Their order by weight is unchanged.

## 4. The quantities $W$ and $D$

For each ordered pair $(u,v)$ joined by a path, define

$$W(u,v)=\min_{p:\,u\to v}w(p),\qquad D(u,v)=\max\{d(p):p:u\to v,\ w(p)=W(u,v)\}. \tag{5}$$

Pairs not joined by a path give no condition.

**Both exist.** $W$ is the minimum of a nonempty set of nonnegative integers. Suppose a path attaining $W$ visited a vertex twice. Cutting out the closed part between the visits would remove at least one register and leave a path from $u$ to $v$ of smaller weight, a contradiction. Paths attaining $W$ thus have distinct vertices. There are finitely many of them, so the maximum $D$ exists.

In particular, $W(u,u)=0$ and $D(u,u)=d(u)$, attained by the path with no edge.

**Under retiming.** Let $W_r$ and $D_r$ be the same quantities for the weights $w_r$ of a legal retiming. By (4), the same paths attain the minimum before and after. Therefore

$$W_r(u,v)=W(u,v)+r(v)-r(u),\qquad D_r(u,v)=D(u,v). \tag{6}$$

## 5. The retiming condition

**Theorem.** Under the premises above, a circuit can be retimed to period $c$ if and only if there are integers $r(v)$ with

$$\text{(a)}\quad r(u)-r(v)\le w(e)\quad\text{for every edge } e:u\to v,$$

$$\text{(b)}\quad r(u)-r(v)\le W(u,v)-1\quad\text{for every pair with } D(u,v)>c.$$

**Proof.** Condition (a) is legality, by (3). It remains to show that a legal $r$ gives period $c$ exactly when (b) holds.

*Period $c$ implies (b).* Take a pair with $D(u,v)>c$. Legality gives $W_r(u,v)\ge 0$. Suppose $W_r(u,v)=0$. By (6), some path from $u$ to $v$ has $w_r(p)=0$ and $d(p)=D(u,v)>c$. This contradicts (1) for the retimed circuit. Hence the integer $W_r(u,v)$ is at least 1:

$$W(u,v)+r(v)-r(u)\ge 1,$$

which is (b).

*(b) implies period $c$.* Let $p$ be any path from $u$ to $v$ with $w_r(p)=0$. No path has negative weight, so $p$ attains $W_r(u,v)=0$, and by (6) $d(p)\le D(u,v)$. If $D(u,v)>c$ held, (b) would give $W_r(u,v)\ge 1$, a contradiction. So $d(p)\le D(u,v)\le c$. This holds for every register-free path, which is (1). $\blacksquare$

One inequality per pair thus replaces a test of every path. The tables $W$ and $D$ are computed from the original circuit and do not depend on $r$.

## 6. Deciding whether the integers exist

Conditions (a) and (b) are finitely many inequalities of the form

$$r(u)\le r(v)+b, \tag{7}$$

with integer $b$. Build a constraint graph with an arc from $v$ to $u$ of length $b$ for each inequality.

**Claim.** Integers $r$ satisfying all of (7) exist if and only if the constraint graph has no cycle of negative total length.

*Necessity.* Add (7) around a cycle. Every $r$ appears equally often on both sides and cancels, leaving $0\le\sum b$.

*Sufficiency.* Add a source with an arc of length zero to every vertex. Without negative cycles, the shortest distance $\delta(v)$ from the source exists and is an integer. Extending a shortest route to $v$ by the arc to $u$ gives $\delta(u)\le\delta(v)+b$. So $r=\delta$ solves (7). $\blacksquare$

**Smallest period.** The proof in Section 5 shows that the period of a legally retimed circuit is

$$\Phi_r=\max\{D(u,v):W_r(u,v)=0\}.$$

It is therefore one of the finitely many values $D(u,v)$. Raising $c$ can only remove inequalities from (b). The smallest achievable period is thus the smallest value in the table $D$ for which (7) has a solution.

## 7. Illustration: a column of a systolic matrix multiplier

**Circuit.** One column of the multiplier forms

$$C_{ij}=\sum_{k=1}^{3}A_{ik}B_{kj}$$

for fixed $j$. Cell $k$ holds the constant $B_{kj}$. Its multiplier $M_k$ forms $A_{ik}B_{kj}$, and its adder $S_k$ adds this product to the partial sum from above. The host sends row $i$ of $A$ in clock cycle $i$, together with a zero as incoming partial sum for $S_1$.

In the starting design, all registers sit at the output: 4 on the edge from $S_3$ to $h$ and none elsewhere. This is a model circuit with assumed delays $d_M=$ 500 ps for each multiplier, $d_A=$ 300 ps for each adder and zero for the host.

**Starting period.** The longest register-free delay is that of $M_1\to S_1\to S_2\to S_3$:

$$\Phi=d_M+3d_A,$$

which is 1400 ps.

**Target.** Since $W(M_k,M_k)=0$ and $D(M_k,M_k)=d_M$, any $c<d_M$ would require $0\le -1$ in (b). The target is therefore the smallest period not excluded in this way, $c=d_M=$ 500 ps.

**Pairs with $W=0$.** These are the pairs joined by a path that avoids the edge $S_3\to h$. Besides the pairs $u=v$, whose $D$ is at most $c$, they are:

| Pair | $D(u,v)$ | Exceeds $c$? | Condition (b) |
|---|---|---|---|
| $h,\ M_k$ | $d_M$ | no | none |
| $h,\ S_k$ | $d_M+k\,d_A$ | yes | $r(S_k)\ge r(h)+1$ |
| $M_j,\ S_k$ with $k\ge j$ | $d_M+(k-j+1)d_A$ | yes | $r(S_k)\ge r(M_j)+1$ |
| $S_j,\ S_k$ with $k>j$ | $(k-j+1)d_A$ | yes | $r(S_k)\ge r(S_j)+1$ |

The second row shows the maximum in $D$ at work. From $h$ to $S_1$ there are two register-free paths, one direct with delay $d_A$ and one through $M_1$ with delay $d_M+d_A$. The slower one sets $D$. The last row exceeds $c$ because $2d_A>d_M$ for the assumed delays.

**Remaining pairs.** Every vertex reaches $S_3$, and $h$ reaches every vertex. Each remaining pair is thus joined by a path using $S_3\to h$ once, so $W=4$. Where (b) applies, it demands $r(u)-r(v)\le 3$.

**Solution.** Choose

$$r(h)=0,\qquad r(M_k)=k-1,\qquad r(S_k)=k.$$

The table conditions become $k\ge 1$, $k\ge j$ and $k\ge j+1$, each true in its row. All values of $r$ lie between 0 and 3, so every difference is at most 3 and the remaining pairs are satisfied too. Equation (2) gives the new register counts:

| Edge | $w$ | $w_r$ |
|---|---|---|
| $h\to M_k$ | 0 | $k-1$ |
| $h\to S_1$ | 0 | 1 |
| $M_k\to S_k$ | 0 | 1 |
| $S_{k-1}\to S_k$, $k=2,3$ | 0 | 1 |
| $S_3\to h$ | 4 | 1 |

No count is negative, so (a) holds. By the theorem, the column runs at period $c$.

**Direct check.** The one edge left without a register is $h\to M_1$. The register-free paths are this edge and the single vertices, so the largest register-free delay is $d_M=$ 500 ps, as required.

**Reading the result.** The operand for cell $k$ is now delayed by $k-1$ cycles, and partial sums cross one register between neighbouring cells. This is the skewed, systolic schedule. Along the route through $M_k$, the registers from host to host number

$$(k-1)+1+(3-k)+1=4,$$

the same as before. The result still returns 4 cycles after its row is sent.

**Fewer output registers.** Let the starting design have $R$ registers on $S_3\to h$ instead of 4. For $c=d_M$, condition (b) includes

$$r(M_1)-r(S_1)\le-1,\quad r(S_1)-r(S_2)\le-1,\quad r(S_2)-r(S_3)\le-1,\quad r(S_3)-r(M_1)\le R-1.$$

The last one applies because $W(S_3,M_1)=R$ and $D(S_3,M_1)=d_A+d_M>c$. The sum is $0\le R-4$. So $R=3$ gives a negative cycle and the target is out of reach, while $R=4$ suffices by the solution above.

**Numbers for the model column.**

| Quantity | Before | After |
|---|---|---|
| Clock period (ps) | 1400 | 500 |
| Results per nanosecond | 0.714 | 2 |
| Time for 4 cycles (ps) | 5600 | 2000 |
| Word-wide registers, counted edge by edge | 4 | 10 |

Retiming raises the result rate of this model column by the factor $(d_M+3d_A)/d_M=$ 2.80, with the same results in the same clock cycles at the host.